# The exchange error of PBE ultrasoft potentials in hybrid-functional calculations: test program

```python
# Result under test: an ultrasoft potential generated and descreened with PBE, used with the hybrid
# Exc = Exc_PBE + alpha (Ex_Fock - Ex_PBE), lacks an on-site term Delta_a |beta_a><beta_a| with
#   Delta = cv + val + lam*nlcc   (reference atom, frozen orbitals, first order in alpha)
#   cv   = alpha { F_a[core] - int n_aa (vx[n]-vx[nv]) }
#   val  = alpha { F_a[val] - Fps_a - int n_aa vx[nv] + int nps_aa vx[nps] }
#   nlcc = alpha int nps_aa (vx[nps+nct]-vx[nps])
# F_a: diagonal Fock exchange of orbital a; n, nv, nc: all-electron total/valence/core density;
# nps: augmented pseudo density; nct: partial core; lam=1 (recipe A) / 0 (recipe B): removed PBE
# exchange evaluated with / without partial core. Zn 3d10 4s2, nonrelativistic, Hartree units.
# Radial finite-element DVR: orbital vector c_i = sqrt(w_i) u(r_i); densities are charges per node.
import math
import numpy as np
from numpy.polynomial import legendre as leg, Chebyshev
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from sympy.physics.wigner import wigner_3j
from pyscf import gto, dft
from pyscf.dft import libxc
from pyscf.scf import hf

eV = physical_constants['Hartree energy in eV'][0]
Z, alpha, rc, rin, rcc = 30.0, 0.25, 2.0, 1.0, 1.0
bounds = [0, .02, .05, .1, .2, .35, .6, 1.0, 1.4, 2.0, 2.7, 3.6, 5, 7, 10, 14, 19, 25.0]
N = 11
PN = np.zeros(N + 1); PN[N] = 1
x = np.concatenate(([-1], np.sort(leg.legroots(leg.legder(PN)).real), [1]))
Px = leg.legval(x, PN); wx = 2 / (N * (N + 1) * Px**2)
Dx = np.array([[Px[i] / (Px[j] * (x[i] - x[j])) if i != j else 0.0
                for j in range(N + 1)] for i in range(N + 1)])
Dx[0, 0] = -N * (N + 1) / 4; Dx[N, N] = N * (N + 1) / 4
nt = (len(bounds) - 1) * N + 1
r = np.zeros(nt); w = np.zeros(nt); WD = np.zeros((nt, nt)); T2 = np.zeros((nt, nt))
for e in range(len(bounds) - 1):
    h = (bounds[e + 1] - bounds[e]) / 2; s = slice(e * N, e * N + N + 1)
    r[s] = bounds[e] + h * (x + 1); w[s] += h * wx
    WD[s, s] += wx[:, None] * Dx; T2[s, s] += Dx.T @ (wx[:, None] * Dx) / h
r, w, WD, T2 = r[1:-1], w[1:-1], WD[1:-1, 1:-1], T2[1:-1, 1:-1]
sw = np.sqrt(w); T2 = T2 / np.outer(sw, sw); vol = 4 * np.pi * w * r**2
Lgrad = (WD / w[:, None] - np.diag(2 / r)) / (4 * np.pi * r**2)[:, None] / w[None, :]
T = {l: 0.5 * T2 + np.diag(l * (l + 1) / (2 * r**2)) for l in range(3)}
G = {}   # r<^k / r>^(k+1) from the radial Poisson equation
for k in range(5):
    g = (2*k + 1) * np.linalg.inv(T2 + np.diag(k * (k + 1) / r**2)) / np.outer(r * sw, r * sw)
    G[k] = 0.5 * (g + g.T) + np.outer(r**k, r**k) / bounds[-1]**(2*k + 1)
C3 = {(l, m): [(k, float(wigner_3j(l, k, m, 0, 0, 0)**2)) for k in range(abs(l - m), l + m + 1, 2)]
      for l in range(3) for m in range(3)}
X, C = 'PBE,', ',PBE'

def xc(n, code):
    g = Lgrad @ n; rho = np.zeros((4, len(r))); rho[0] = np.maximum(n / vol, 0); rho[3] = g
    ex, v = libxc.eval_xc(code, rho, spin=0, deriv=1)[:2]
    return n @ ex, v[0] + Lgrad.T @ (vol * 2 * v[1] * g)

L = {'1s': 0, '2s': 0, '3s': 0, '4s': 0, '2p': 1, '3p': 1, '3d': 2}
IDX = {a: int(a[0]) - L[a] - 1 for a in L}
occ0 = {a: 2.0 * (2 * L[a] + 1) for a in L}
val = ['3d', '4s']; core = [a for a in L if a not in val]
irc = np.argmin(abs(r - rc))
dens = lambda orb, occ, names: sum(occ[a] * orb[a]**2 for a in names)

def ae_v(orb, occ, a):
    n = dens(orb, occ, L)
    return -Z / r + G[0] @ n + xc(n, C)[1] + (1 - a) * xc(n, X)[1]

def ae_H(orb, occ, a):
    v = np.diag(ae_v(orb, occ, a)); H = {}
    for l in range(3):
        H[l] = T[l] + v
        if a != 0:
            for b in L:
                for k, c3 in C3[l, L[b]]:
                    H[l] = H[l] - a * occ[b] / 2 * c3 * np.outer(orb[b], orb[b]) * G[k]
    return H

def ae_solve(H):
    sol = {l: eigh(H[l], subset_by_index=[0, 3]) for l in H}
    eps = {a: sol[L[a]][0][IDX[a]] for a in L}
    orb = {a: sol[L[a]][1][:, IDX[a]] for a in L}
    return eps, {a: c * (1 if c[irc] >= 0 else -1) for a, c in orb.items()}

def scf(build, solve, orb, occ, S=None, Hold=None, ndamp=0):
    hist = []; best = (np.inf, None, 0)
    for it in range(120):
        H = build(orb); err = []
        for l in H:
            m = sum(occ[a] * np.outer(H[l] @ orb[a], orb[a] if S is None else S[l] @ orb[a])
                    for a in orb if L[a] == l)
            err.append((m - m.T).ravel())
        err = np.concatenate(err); size = abs(err).max()
        if size < best[0]:
            best = (size, H, it)
        if size < 1e-7 or (best[0] < 2e-6 and it >= best[2] + 4):
            break
        if it < ndamp:
            Hold = {l: 0.7 * Hold[l] + 0.3 * H[l] for l in H}; Hx = Hold
        else:
            hist = (hist + [(H, err)])[-8:]; m = len(hist)
            B = np.ones((m + 1, m + 1)); B[m, m] = 0
            B[:m, :m] = [[p[1] @ t[1] for t in hist] for p in hist]
            B[:m, :m] /= B[:m, :m].diagonal().min()
            cf = np.linalg.lstsq(B, np.eye(m + 1)[m], rcond=1e-14)[0][:m]
            cf = cf / cf.sum()
            Hx = {l: sum(cf[i] * hist[i][0][l] for i in range(m)) for l in H}
        orb = solve(Hx)[1]
    assert best[0] < 2e-6, 'SCF not converged'
    return solve(best[1])

guess = -(1 + (Z - 1) / (1 + 0.53625 * r * Z**(1/3) / 0.8853)**2) / r
H0 = {l: T[l] + np.diag(guess) for l in range(3)}
_, orb = scf(lambda o: ae_H(o, occ0, 0), ae_solve, ae_solve(H0)[1], occ0, Hold=H0, ndamp=10)

# Reference: orbitals are exact eigenvectors of Vae, and Vae reproduces itself from their density.
Vin = ae_v(orb, occ0, 0); past = []; ref = (np.inf,)
for it in range(40):
    e_, o_ = ae_solve({l: T[l] + np.diag(Vin) for l in range(3)})
    R = ae_v(o_, occ0, 0) - Vin; wt = np.sqrt(dens(o_, occ0, L)); size = np.linalg.norm(wt * R)
    if size < ref[0]:
        ref = (size, Vin, e_, o_)
    if size < 2e-8:
        break
    Vm, Rm = Vin, R
    if past:
        dR = np.array([p[1] - R for p in past]).T; dV = np.array([p[0] - Vin for p in past]).T
        th = np.linalg.lstsq(wt[:, None] * dR, -wt * R, rcond=1e-10)[0]
        Vm, Rm = Vin + dV @ th, R + dR @ th
    past = (past + [(Vin, R)])[-6:]; Vin = Vm + 0.3 * Rm
resid, Vae, eps, orb = ref
assert resid < 1e-6

def even_match(f, r0):   # cubic in r^2 matching f and three derivatives at r0, on nodes r<r0
    i = bounds.index(r0); m = (r > bounds[i-1] - 1e-9) & (r < bounds[i+1] + 1e-9)
    ch = Chebyshev.fit(r[m], f[m], 14)
    d = [ch(r0)] + [ch.deriv(j)(r0) for j in (1, 2, 3)]
    A = [[math.perm(2*p, j) * r0**(2*p - j) for p in range(4)] for j in range(4)]
    a = np.linalg.solve(A, d); ins = r < r0 - 1e-9
    return ins, sum(a[p] * r[ins]**(2*p) for p in range(4)), (1 - (r[ins] / r0)**2)**4

ins, poly, _ = even_match(Vae, rc); Vloc = Vae.copy(); Vloc[ins] = poly
ct, beta, q, Dscr, S = {}, {}, {}, {}, {}
for a, keep in (('3d', 0.5), ('4s', 1.0)):
    l = L[a]
    ins, poly, bump = even_match(np.log(abs(orb[a]) / sw / r**(l+1) + 1e-300), rc)
    inner = lambda t: sw[ins] * r[ins]**(l+1) * np.exp(poly + t * bump)
    t = brentq(lambda t: inner(t) @ inner(t) - keep * orb[a][ins] @ orb[a][ins], -200, 30, xtol=1e-13)
    ct[a] = orb[a].copy(); ct[a][ins] = inner(t)
    chi = eps[a] * ct[a] - T[l] @ ct[a] - Vloc * ct[a]
    assert abs(chi[r > rc + 1e-9]).max() < 1e-6
    B = ct[a] @ chi; beta[a] = chi / B; q[a] = 1 - ct[a] @ ct[a]; Dscr[a] = B + eps[a] * q[a]
    S[l] = np.eye(len(r)) + q[a] * np.outer(beta[a], beta[a])

def make_Q(r0):
    Q = {}
    for a in val:
        for b in val:
            for k, _ in C3[L[a], L[b]]:
                full = orb[a] * orb[b] - ct[a] * ct[b]
                ins, poly, bump = even_match(full / w / r**(k+2), r0)
                pre = (w * r**(k+2))[ins]; rk = r[ins]**k
                t = (rk @ full[ins] - rk @ (pre * poly)) / (rk @ (pre * bump))
                Q[a, b, k] = full.copy(); Q[a, b, k][ins] = pre * (poly + t * bump)
                assert abs((G[k] @ (full - Q[a, b, k]))[~ins]).max() < 1e-6
    return Q

Q = make_Q(rin)
n, nv, nc = dens(orb, occ0, L), dens(orb, occ0, val), dens(orb, occ0, core)
ins, poly, _ = even_match(nc / vol, rcc); nct = nc.copy(); nct[ins] = poly * vol[ins]
assert poly.min() > 0
us_n = lambda o, occ, Q: sum(occ[a] * (o[a]**2 + (beta[a] @ o[a])**2 * Q[a, a, 0]) for a in val)
nps = us_n(ct, occ0, Q)
Vion = Vloc - G[0] @ nps - xc(nps + nct, X)[1] - xc(nps + nct, C)[1]
D0 = {a: Dscr[a] - Vloc @ Q[a, a, 0] for a in val}

def us_H(o, occ, al, lam, dD=None):
    m = us_n(o, occ, Q); H = {}
    v = Vion + G[0] @ m + xc(m + nct, C)[1] + xc(m + nct, X)[1] - al * xc(m + lam * nct, X)[1]
    for a in val:
        D = D0[a] + v @ Q[a, a, 0] + (dD[a] if dD else 0)
        Ha = T[L[a]] + np.diag(v) + D * np.outer(beta[a], beta[a])
        for b in val:
            p = beta[b] @ o[b]
            for k, c3 in C3[L[a], L[b]]:
                GM = G[k] * o[b][None, :] + p * np.outer(G[k] @ Q[a, b, k], beta[a])
                Ha = Ha - al * occ[b] / 2 * c3 * (o[b][:, None] * GM + p * np.outer(beta[a], Q[a, b, k] @ GM))
        H[L[a]] = 0.5 * (Ha + Ha.T)
    return H

rank = {}
def us_solve(H):
    e, o = {}, {}
    for a in val:
        ev, V = eigh(H[L[a]], S[L[a]]); i = np.argmax(abs(ct[a] @ S[L[a]] @ V))
        e[a], o[a], rank[a] = ev[i], V[:, i], i
    return e, o

def F(a, names, pair, occ=occ0):
    return -sum(occ[b] / 2 * c3 * pair(a, b, k) @ G[k] @ pair(a, b, k)
                for b in names for k, c3 in C3[L[a], L[b]])
ae_pair = lambda o: (lambda a, b, k: o[a] * o[b])
ps_pair = lambda Q: (lambda a, b, k: ct[a] * ct[b] + Q[a, b, k])
vx = lambda m: xc(m, X)[1]

def pieces(a, Q):
    m = us_n(ct, occ0, Q); assert m[r < rc].min() > 0
    naa, maa = orb[a]**2, ps_pair(Q)(a, a, 0)
    return dict(Fc=F(a, core, ae_pair(orb)), sc=naa @ (vx(n) - vx(nv)),
                Fv=F(a, val, ae_pair(orb)) - F(a, val, ps_pair(Q)),
                sv=naa @ vx(nv) - maa @ vx(m), nl=maa @ (vx(m + nct) - vx(m)))
P = {a: pieces(a, Q) for a in val}
Delta = {lam: {a: alpha * (P[a]['Fc'] - P[a]['sc'] + P[a]['Fv'] - P[a]['sv'] + lam * P[a]['nl'])
               for a in val} for lam in (1, 0)}

# independent road: total energies differentiated in the occupation, and explicit diagonalization
def E_ae(occ, al):
    m = dens(orb, occ, L)
    return (sum(occ[a] * (orb[a] @ T[L[a]] @ orb[a]) for a in L) - Z * (m @ (1 / r)) + m @ G[0] @ m / 2
            + xc(m, C)[0] + (1 - al) * xc(m, X)[0]
            + al / 2 * sum(occ[a] * F(a, L, ae_pair(orb), occ) for a in L))
def E_us(occ, al, lam):
    m = us_n(ct, occ, Q)
    return (sum(occ[a] * (ct[a] @ T[L[a]] @ ct[a] + D0[a]) for a in val) + Vion @ m + m @ G[0] @ m / 2
            + xc(m + nct, C)[0] + xc(m + nct, X)[0] - al * xc(m + lam * nct, X)[0]
            + al / 2 * sum(occ[a] * F(a, val, ps_pair(Q), occ) for a in val))
dfd = lambda E, a, h=1e-3: (E({**occ0, a: occ0[a] + h}) - E({**occ0, a: occ0[a] - h})) / (2 * h)
e_us0 = us_solve(us_H(ct, occ0, 0, 1))[0]; rank0 = dict(rank); h = 1e-3; chk = {}
ep, em = (ae_solve(ae_H(orb, occ0, s))[0] for s in (h, -h))
for a in val:
    assert abs(e_us0[a] - eps[a]) < 1e-6 and abs(dfd(lambda o: E_us(o, 0, 1), a) - eps[a]) < 1e-5
    assert abs(dfd(lambda o: E_ae(o, 0), a) - eps[a]) < 1e-5
for lam in (1, 0):
    up, um = (us_solve(us_H(ct, occ0, s, lam))[0] for s in (h, -h))
    for a in val:
        d1 = dfd(lambda o: E_ae(o, alpha), a) - dfd(lambda o: E_us(o, alpha, lam), a)
        d2 = alpha * ((ep[a] - em[a]) - (up[a] - um[a])) / (2 * h); chk[lam, a] = (d1, d2)
        assert abs(d1 - Delta[lam][a]) < 2e-5 and abs(d2 - Delta[lam][a]) < 2e-5

# independent road: same Gaussian-fitted orbitals, radial routines versus pyscf 3D integrals
bas = [[l, [a0 * b**k, 1.0]] for l, a0, b, m in ((0, .04, 2.5, 15), (1, .15, 2.5, 11), (2, .12, 2.4, 9))
       for k in range(m)]
mol = gto.M(atom='Zn 0 0 0', basis={'Zn': bas}, verbose=0); loc = mol.ao_loc_nr()
go, dm, vec = {}, {}, {}
for a in L:
    l = L[a]; sh = [i for i in range(mol.nbas) if mol.bas_angular(i) == l]
    ex = [float(mol.bas_exp(i)[0]) for i in sh]
    A = np.array([gto.gto_norm(l, z) * sw * r**(l+1) * np.exp(-z * r**2) for z in ex]).T
    cf = np.linalg.lstsq(A, orb[a], rcond=None)[0]; go[a] = A @ cf; dm[a] = 0
    for m in range(2*l + 1):
        vec[a] = np.zeros(mol.nao); vec[a][loc[sh] + m] = cf
        dm[a] = dm[a] + 2 * np.outer(vec[a], vec[a])
vk = hf.get_jk(mol, sum(dm[a] for a in core), hermi=1, with_j=False)[1]
grids = dft.gen_grid.Grids(mol); grids.atom_grid = {'Zn': (250, 26)}; grids.prune = None; grids.build()
vmat = lambda names: dft.numint.NumInt().nr_rks(mol, grids, X, sum(dm[a] for a in names))[2]
vall, vval = vmat(list(L)), vmat(val)
devF = max(abs(-0.5 * vec[a] @ vk @ vec[a] - F(a, core, ae_pair(go))) for a in val)
devX = max([abs(vec[a] @ vall @ vec[a] - go[a]**2 @ vx(dens(go, occ0, L))) for a in val]
           + [abs(vec['3d'] @ vval @ vec['3d'] - go['3d']**2 @ vx(dens(go, occ0, val)))])
assert devF < 5e-5 and devX < 2e-4

cv = {a: alpha * (P[a]['Fc'] - P[a]['sc']) for a in val}
deep = ['1s', '2s', '2p']
semi = {a: alpha * (F(a, deep, ae_pair(orb)) - orb[a]**2 @ (vx(n) - vx(n - dens(orb, occ0, deep)))) for a in val}
bare = alpha * (F('3d', val, ps_pair(Q)) - F('3d', val, ae_pair(ct)))
scan = {}
for r0 in (0.6, 1.0, 1.4):
    p = pieces('3d', make_Q(r0)); scan[r0] = alpha * (p['Fv'] - p['sv'])
assert abs(scan[0.6]) < 0.1 * abs(cv['3d']) and abs(semi['3d']) < 0.6 * abs(cv['3d'])
assert Delta[1]['3d'] < Delta[0]['3d'] < 0 and bare * eV < -1.0
assert abs(Delta[1]['3d']) > abs(Delta[1]['4s'])

e_hyb = scf(lambda o: ae_H(o, occ0, alpha), ae_solve, orb, occ0)[0]
res = {(lam, c): scf(lambda o: us_H(o, occ0, alpha, lam, Delta[lam] if c else None), us_solve, ct, occ0, S)[0]
       for lam in (1, 0) for c in (0, 1)}
ion = {**occ0, '4s': 0.0}
ctrl = (scf(lambda o: us_H(o, ion, 0, 1), us_solve, ct, ion, S)[0]['3d']
        - scf(lambda o: ae_H(o, ion, 0), ae_solve, orb, ion)[0]['3d'])
gap = lambda e: e['3d'] - e['4s']
gerr = {key: gap(e) - gap(e_hyb) for key, e in res.items()}
assert gerr[1, 0] > gerr[0, 0] and gerr[1, 0] > 0
assert abs(gerr[1, 1]) < gerr[1, 0] and abs(ctrl) < gerr[1, 0]

print(f'Zn Z={Z:.0f} alpha={alpha} nodes={len(r)} rc={rc} rin={rin} rcc={rcc} bohr; 1 Ha={eV:.4f} eV')
print(f'AE PBE total energy {E_ae(occ0, 0):.4f} Ha; partial core charge {nct.sum():.3f} e')
print(f'reference potential self-consistency residual {resid:.1e} Ha')
print(f'radial vs pyscf: Fock dev {devF:.1e} Ha, vx dev {devX:.1e} Ha')
for a in val:
    p = P[a]
    print(f'--- {a}: PBE level {eps[a]*eV:.3f} eV, q={q[a]:.4f}, US state index {rank0[a]}')
    print(f'D screened {Dscr[a]:.4f} Ha, D0 {D0[a]:.4f} Ha')
    print(f"F[core] {p['Fc']:.4f} Ha, semilocal core-valence {p['sc']:.4f} Ha")
    print(f"F[val]-Fps {p['Fv']:.4f} Ha, semilocal AE-PS valence {p['sv']:.4f} Ha")
    print(f"partial-core vx term {p['nl']:.4f} Ha")
    print(f"cv {cv[a]*eV:.3f} eV, val {alpha*(p['Fv']-p['sv'])*eV:.3f} eV, nlcc {alpha*p['nl']*eV:.3f} eV")
    for lam, nm in ((1, 'A'), (0, 'B')):
        print(f'Delta {nm}: {Delta[lam][a]:.5f} Ha = {Delta[lam][a]*eV:.3f} eV;'
              f' dE/df {chk[lam, a][0]:.5f}, diag {chk[lam, a][1]:.5f} Ha')
    print(f"full-core limit alpha*F[core] {alpha*p['Fc']*eV:.3f} eV; cv, 3s3p in valence {semi[a]*eV:.3f} eV")
print('3d val piece vs rin (bohr): ' + ', '.join(f'{k}: {v*eV:.3f} eV' for k, v in scan.items()))
print(f'3d extra missing term if Fock is not augmented {bare*eV:.3f} eV')
print(f"SCF AE PBE0: 3d {e_hyb['3d']*eV:.3f} eV, 4s {e_hyb['4s']*eV:.3f} eV, 3d-4s {gap(e_hyb)*eV:.3f} eV")
for lam, nm in ((1, 'A'), (0, 'B')):
    print(f"first-order 3d-4s error {nm}: {-(Delta[lam]['3d']-Delta[lam]['4s'])*eV:.3f} eV")
    for c, lab in ((0, 'D0'), (1, 'D0+Delta')):
        e = res[lam, c]
        print(f"SCF US {nm} {lab}: 3d {e['3d']*eV:.3f}, 4s {e['4s']*eV:.3f}, 3d-4s error {gerr[lam, c]*eV:.3f} eV")
print(f'control, PBE Zn2+ 3d level US-AE {ctrl*eV:.3f} eV')
print('done: every assertion held')
```

Output:

```
Zn Z=30 alpha=0.25 nodes=186 rc=2.0 rin=1.0 rcc=1.0 bohr; 1 Ha=27.2114 eV
AE PBE total energy -1779.1828 Ha; partial core charge 7.952 e
reference potential self-consistency residual 9.0e-10 Ha
radial vs pyscf: Fock dev 1.2e-14 Ha, vx dev 3.6e-07 Ha
--- 3d: PBE level -10.567 eV, q=0.4768, US state index 0
D screened -1.7857 Ha, D0 -0.5522 Ha
F[core] -0.6226 Ha, semilocal core-valence -0.3247 Ha
F[val]-Fps -0.0438 Ha, semilocal AE-PS valence -0.0022 Ha
partial-core vx term -0.2386 Ha
cv -2.027 eV, val -0.283 eV, nlcc -1.623 eV
Delta A: -0.14451 Ha = -3.932 eV; dE/df -0.14451, diag -0.14451 Ha
Delta B: -0.08487 Ha = -2.309 eV; dE/df -0.08487, diag -0.08487 Ha
full-core limit alpha*F[core] -4.236 eV; cv, 3s3p in valence -0.328 eV
--- 4s: PBE level -5.825 eV, q=-0.0000, US state index 0
D screened 0.1440 Ha, D0 0.1606 Ha
F[core] -0.0517 Ha, semilocal core-valence -0.0305 Ha
F[val]-Fps -0.0020 Ha, semilocal AE-PS valence 0.0033 Ha
partial-core vx term -0.0150 Ha
cv -0.144 eV, val -0.036 eV, nlcc -0.102 eV
Delta A: -0.01036 Ha = -0.282 eV; dE/df -0.01036, diag -0.01036 Ha
Delta B: -0.00660 Ha = -0.180 eV; dE/df -0.00660, diag -0.00660 Ha
full-core limit alpha*F[core] -0.351 eV; cv, 3s3p in valence -0.040 eV
3d val piece vs rin (bohr): 0.6: 0.009 eV, 1.0: -0.283 eV, 1.4: -0.698 eV
3d extra missing term if Fock is not augmented -6.543 eV
SCF AE PBE0: 3d -13.366 eV, 4s -6.545 eV, 3d-4s -6.821 eV
first-order 3d-4s error A: 3.651 eV
SCF US A D0: 3d -11.891, 4s -6.644, 3d-4s error 1.573 eV
SCF US A D0+Delta: 3d -13.078, 4s -6.546, 3d-4s error 0.289 eV
first-order 3d-4s error B: 2.130 eV
SCF US B D0: 3d -12.417, 4s -6.596, 3d-4s error 0.999 eV
SCF US B D0+Delta: 3d -13.114, 4s -6.548, 3d-4s error 0.255 eV
control, PBE Zn2+ 3d level US-AE 0.037 eV
done: every assertion held
```
